# Where the Electric Field Peaks in a Uniformly Doped Depletion Region

## Definitions and conventions

Let $D$ be a bounded open region of semiconductor from which the mobile carriers have been removed. Its charge density is that of the ionized dopants, $\rho=qN$ for donors and $\rho=-qN$ for acceptors, with $q>0$ the elementary charge and $N$ the net doping density. The doping and the permittivity $\varepsilon$ are constant in $D$. The electrostatic potential $\phi$ and the field $\mathbf E$ satisfy

$$
\mathbf E=-\nabla\phi,\qquad \nabla\cdot\mathbf E=g,\qquad g=\frac{\rho}{\varepsilon}. \tag{1}
$$

The number of dimensions in which $\phi$ varies is $n$: $n=3$ in general, $n=2$ for a long structure described by its cross section, $n=1$ for a planar junction. Indices run from 1 to $n$, and $\partial_i=\partial/\partial x_i$. The squared field is

$$
u=|\mathbf E|^2=\sum_k E_k^2 .
$$

The boundary $\partial D$ is every surface that limits the uniform region: metallurgical junction, contact, dielectric interface and depletion edge. A junction in the middle of a device therefore counts as boundary, since it separates two uniform regions.

Lengths are in µm and potentials in V, so fields come out in V/µm, with $100\ \mathrm{V/\mu m}=1\ \mathrm{MV/cm}$.

**Statement.** In $D$,

$$
\Delta u\ \ge\ \frac{2g^2}{n}. \tag{2}
$$

Thus $u$ is subharmonic ($\Delta u\ge0$). If $\mathbf E$ is continuous up to $\partial D$, then $|\mathbf E|$ attains its maximum on $\partial D$, and for $g\neq0$ it attains it nowhere else.

## The squared field is subharmonic

The proof differentiates $\phi$ three times, which is allowed. Since $\Delta|\mathbf x|^2=2n$, the function $\phi+g|\mathbf x|^2/(2n)$ has zero Laplacian. A harmonic function equals its average over any sphere around the point, because the radial derivative of that average is proportional to the flux of its gradient, which vanishes. It therefore also equals its average over a ball with a smooth radial weight, and derivatives can be moved onto the weight as often as desired. So $\phi$ is smooth inside $D$.

Because $\mathbf E$ is a gradient, $\partial_iE_k=-\partial_i\partial_k\phi=\partial_kE_i$. Hence

$$
\Delta E_k=\sum_i\partial_i\partial_iE_k=\sum_i\partial_i\partial_kE_i
=\partial_k\sum_i\partial_iE_i=\partial_kg . \tag{3}
$$

For the squared field, the product rule gives first $\partial_iu=2\sum_kE_k\,\partial_iE_k$ and then, after a second derivative and a sum over $i$,

$$
\Delta u=2\sum_{i,k}(\partial_iE_k)^2+2\sum_kE_k\,\Delta E_k
=2\sum_{i,k}(\partial_iE_k)^2+2\,\mathbf E\cdot\nabla g . \tag{4}
$$

With uniform doping and constant permittivity $\nabla g=0$, and a sum of squares remains. Gauss's law keeps this sum away from zero. Dropping the terms with $i\ne k$ and applying the Cauchy–Schwarz inequality to the vectors $(1,\dots,1)$ and $(\partial_1E_1,\dots,\partial_nE_n)$,

$$
g^2=\Big(\sum_i1\cdot\partial_iE_i\Big)^2\le n\sum_i(\partial_iE_i)^2\le n\sum_{i,k}(\partial_iE_k)^2 . \tag{5}
$$

Inserting this in (4) gives (2). The sign of the dopant charge does not matter, since $g$ enters squared.

## From the inequality to the boundary

Take $g\ne0$ and suppose that $u$ had a local maximum at an interior point. Along each coordinate axis the second derivative there would satisfy $\partial_i^2u\le0$, so $\Delta u\le0$. This contradicts (2), and no interior local maximum exists. A continuous function on the closed bounded set $D\cup\partial D$ does attain a maximum, which must then lie on $\partial D$.

For $g=0$ (an undoped layer) the inequality may be an equality, and a small addition repairs the argument. For $\delta>0$ the function $u+\delta|\mathbf x|^2$ has Laplacian at least $2n\delta>0$, so its maximum is on $\partial D$. Letting $\delta\to0$ gives $u(\mathbf x)\le\max_{\partial D}u$ for every interior $\mathbf x$. A constant field shows that interior points may then share the maximum.

At an ideally sharp corner $\mathbf E$ may diverge, and no maximum exists. For $g\neq0$, consider the points of $D$ at distance at least $\eta$ from $\partial D$. They form a closed bounded set on which $u$ is continuous, and by the same argument its largest value occurs at distance exactly $\eta$. As $\eta\to0$ the supremum is approached at the boundary.

## How much larger the boundary field must be

Let $\mathbf x_0$ be an interior point at distance $d$ from $\partial D$. Choose $r<d$ and $0<c<2g^2/n$, and define on the ball of radius $r$ about $\mathbf x_0$

$$
w=u-\frac{c}{2n}|\mathbf x-\mathbf x_0|^2,\qquad
\Delta w=\Delta u-c\ \ge\ \frac{2g^2}{n}-c\ >\ 0 .
$$

So $w$ takes its maximum over the closed ball on the sphere, where the subtracted term is $cr^2/(2n)$. At the centre $w=u$, and therefore

$$
u(\mathbf x_0)\le\max_{\rm sphere}u-\frac{c\,r^2}{2n}.
$$

The largest value on the sphere cannot exceed that on $\partial D$. Letting $c\to2g^2/n$ and $r\to d$,

$$
\max_{\partial D}|\mathbf E|^2\ \ge\ |\mathbf E(\mathbf x_0)|^2+\Big(\frac{g\,d}{n}\Big)^2 . \tag{6}
$$

Equality occurs at the centre of a uniformly charged ball, where $\mathbf E=g\mathbf x/n$: the field is zero at the centre and $|g|d/n$ on the surface. Away from such symmetry the bound can be loose. For 50 random cubic potentials in three dimensions, with $g=1$ and a unit sphere, the increase of $|\mathbf E|^2$ from the centre to the largest sampled value on the sphere was at least 4.65 times the guaranteed one.

## Which part of the boundary

Two kinds of boundary can be excluded for $g\neq0$.

At a depletion edge next to neutral material $\mathbf E=0$ in the depletion approximation. The maximum cannot be there, because $\mathbf E$ does not vanish throughout $D$.

The second is a flat surface $y=0$ with no normal field, $\partial_y\phi=0$. This requires no interface charge and negligible electric displacement entering the outer dielectric. Assume that the second derivatives of $\phi$ are continuous up to the surface, and extend the potential by $\phi(x,-y)=\phi(x,y)$. The derivatives $\partial_x^2\phi$ and $\partial_y^2\phi$ are even in $y$ and join continuously. The mixed derivative is odd, but it vanishes at $y=0$ because $\partial_y\phi=0$ all along the surface. The extended potential thus obeys the same Poisson equation, and a surface point has become an interior point, where no local maximum is possible. The points where the surface meets a contact or junction are not covered by this argument.

If these are the only other surfaces, the peak lies on a junction or contact, including its end at the surface. A numerical test used a square of side 4.0 µm with electrodes on three sides, an insulated fourth side, the doping of the example below and a grid step of 0.08 µm. The electrode potentials were random sums of cosines with amplitudes of standard deviation 15 V. In 40 of 40 cases the largest field was in a cell touching an electrode.

Interface charge removes the second exclusion. With grounded electrodes and a Gaussian patch of positive charge on the insulated side (peak density $5\times10^{12}\ \mathrm{cm^{-2}}$, standard deviation 0.5 µm), the largest cell-centre field, 0.87 MV/cm, was in the row of cells next to the surface and away from the electrodes. On the surface itself, 0.04 µm further out, the normal field at the centre of the patch is 0.93 MV/cm. The peak is still on $\partial D$, as the theorem requires.

## Anisotropic permittivity and non-uniform doping

**Anisotropic permittivity.** Let the permittivity be a constant tensor with principal values $\varepsilon_i>0$ along the coordinate axes. Gauss's law is now $\sum_i\varepsilon_i\partial_iE_i=\rho$. Replace the Laplacian by $L=\sum_i\varepsilon_i\partial_i^2$. As in (3),

$$
LE_k=\sum_i\varepsilon_i\partial_i\partial_kE_i=\partial_k\rho=0 ,
$$

and the product rule gives

$$
Lu=2\sum_{i,k}\varepsilon_i(\partial_iE_k)^2\ \ge\ 2\sum_i\varepsilon_i(\partial_iE_i)^2\ \ge\ \frac{2\rho^2}{\sum_i\varepsilon_i}.
$$

The last step is the Cauchy–Schwarz inequality for the vectors with components $\sqrt{\varepsilon_i}$ and $\sqrt{\varepsilon_i}\,\partial_iE_i$. At an interior maximum every $\partial_i^2u\le0$, so $Lu\le0$, which is again a contradiction for $\rho\ne0$. The conclusion about the boundary survives, while (6) was derived for a scalar permittivity.

**Non-uniform doping.** The last term of (4) now remains. Since $\mathbf E\cdot\nabla g\ge-|\mathbf E||\nabla g|$,

$$
\Delta u\ge\frac{2g^2}{n}-2|\mathbf E||\nabla g| ,
$$

and an interior maximum is excluded if, everywhere in $D$,

$$
\frac{|\nabla N|}{N}<\frac{|g|}{n|\mathbf E|} . \tag{7}
$$

This condition is sufficient, not necessary. In the same square with grounded electrodes, a doping gradient of 10 % of the mean density per µm satisfied it, and the peak stayed at an electrode (0.363 MV/cm at the nearest cell centre, 0.372 MV/cm on the electrode itself).

Strong non-uniformity can move the peak inside. A Gaussian pocket of donors with peak density $10^{16}\ \mathrm{cm^{-3}}$ and standard deviation 0.30 µm, centred in the otherwise undoped square, gave a largest field of 0.027 MV/cm at about 1.5 µm from the nearest boundary. An isolated round pocket shows why. By symmetry its field is zero at the centre, and far outside it falls as $1/r$, so it must peak in between.

## Worked example: a half-round junction

A long p+ stripe with a half-round cross section of radius $a$ lies at the flat surface of an n-type layer. The surface is assumed to carry no charge and no normal field, so displacement into the outer dielectric is neglected. The layer is depleted from $r=a$ to $r=R$ and neutral beyond. The parameters are rough typical values for 4H-SiC: $N=10^{16}\ \mathrm{cm^{-3}}$, relative permittivity 9.7, $a=1$ µm. The total junction drop, including the built-in part, is $V=200$ V. From (1),

$$
g=\frac{qN}{\varepsilon}=18.655\ \mathrm{V/\mu m^2}.
$$

The field is radial, hence parallel to the flat surface there, as required. Gauss's law reads $(1/r)\,d(rE_r)/dr=g$. Integrating from $R$, where $E_r=0$, gives $rE_r=g(r^2-R^2)/2$, so

$$
E_r=-\frac{g(R^2-r^2)}{2r} . \tag{8}
$$

The minus sign says that the field points towards the p+ stripe. The magnitude is $(g/2)(R^2/r-r)$, whose derivative $-(g/2)(R^2/r^2+1)$ is negative. The peak is therefore at the junction. The drop is

$$
V=-\int_a^RE_r\,dr=\frac g2\int_a^R\Big(\frac{R^2}{r}-r\Big)dr
=\frac g2\Big[R^2\ln\frac Ra-\frac{R^2-a^2}{2}\Big] . \tag{9}
$$

Solving (9) for 200 V gives $R=4.545$ µm, a depletion depth of 3.545 µm. The peak field is

$$
|\mathbf E(a)|=\frac{18.655\,(4.545^2-1^2)}{2\times1}\ \mathrm{V/\mu m}
\approx183\ \mathrm{V/\mu m}=1.83\ \mathrm{MV/cm}.
$$

**Subharmonicity in this case.** The field gradient has the two principal values

$$
\frac{dE_r}{dr}=\frac g2\Big(1+\frac{R^2}{r^2}\Big),\qquad
\frac{E_r}{r}=\frac g2\Big(1-\frac{R^2}{r^2}\Big).
$$

Their sum is $g$. In the sum of their squares the cross terms cancel, and (4) gives

$$
\Delta u=2\cdot\frac{g^2}{4}\cdot2\Big(1+\frac{R^4}{r^4}\Big)=g^2\Big(1+\frac{R^4}{r^4}\Big) .
$$

At mid-depth, $r=2.772$ µm, this is about $2860\ \mathrm{V^2/\mu m^4}$, against the lower bound $g^2=348\ \mathrm{V^2/\mu m^4}$ from (2) with $n=2$.

**The bound from one interior point.** Directly below the stripe at mid-depth, $|\mathbf E|=43.63$ V/µm. The nearest boundary is $d=1.772$ µm away, since the flat surface is farther. Equation (6) guarantees a boundary field of at least

$$
\sqrt{43.63^2+(18.655\times1.772/2)^2}\ \mathrm{V/\mu m}\approx46.7\ \mathrm{V/\mu m}.
$$

The actual peak is almost four times this bound. Equation (6) is a consistency check and a poor estimate of the peak.

**Planar limit.** For a planar junction $|\mathbf E|=g(W-x)$ and $V=gW^2/2$. At the same $V$, $N$ and $\varepsilon$, $W=4.631$ µm and the peak is $gW=0.864$ MV/cm. Curvature raises the peak by a factor of 2.12.

To recover this limit from (9), put $R=a(1+t)$ with $t\ll1$. Expanding the logarithm to third order, the bracket becomes

$$
a^2\Big[(1+t)^2\ln(1+t)-t-\tfrac12t^2\Big]=a^2\Big(t^2+\tfrac13t^3+\dots\Big).
$$

Setting $V=gW^2/2$ gives $t^2(1+t/3)=(W/a)^2$, hence $t=(W/a)[1-W/(6a)]$ to this order. The peak field from (8) is $ga\,t(1+t/2)$, and so

$$
|\mathbf E(a)|=gW\Big(1+\frac{W}{3a}+\dots\Big),\qquad W\ll a .
$$

The first correction is positive. In the example $W/a$ is 4.6, so the expansion does not apply and (9) must be solved numerically.

## Neglected effects and the real case

**Impact ionization.** Take a local hole coefficient $\alpha=3\times10^8\,e^{-2.5\times10^7/F}\ \mathrm{cm^{-1}}$, with $F$ the field in V/cm and both constants rough, and apply it to both carriers. An electron and a hole created together travel in opposite directions and cover the depletion path once between them. They then create on average $\int_a^R\alpha\,dr$ new pairs, and runaway sets in when this integral reaches one. At 200 V it is $2\times10^{-3}$. It reaches one near 400 V, with a peak field of about 3.1 MV/cm. Within this model that is the breakdown voltage. The coefficients of 4H-SiC depend on the direction of the field, which varies around the half-round junction, and can exceed the one used here, which would lower the breakdown voltage. On the other hand, electrons in 4H-SiC ionize less than holes. If their coefficient is a fixed fraction $k<1$ of the hole coefficient, runaway needs $\int_a^R\alpha\,dr=\ln(1/k)/(1-k)$, which exceeds one (2.6 for $k=0.1$) and raises the breakdown voltage. The real value may therefore lie on either side of the estimate.

**Tunnelling.** The two-band exponent $\pi m^{1/2}E_g^{3/2}/(2\sqrt2\,\hbar qF)$, with a rough gap $E_g=3.2$ eV and mass $m=0.2\,m_e$, is 56 at the peak field. The factor $e^{-56}$ makes band-to-band tunnelling negligible here.

**The p+ side.** With $10^{19}$ acceptors per cm³ it is depleted over about 10 nm and takes 0.9 V, less than 0.5 % of the drop.

**Outer dielectric.** In a real device some displacement leaves through the flat surface. If the stripe is treated as an electrode, its end at the surface is then a sharp corner, with 90° of semiconductor and 180° of dielectric around it. Close to the corner the potential difference from the stripe varies as $s^\lambda$ with the distance $s$. Matching potential and normal displacement at the surface gives $\varepsilon\cot(\lambda\pi/2)+\varepsilon_{\rm out}\cot(\lambda\pi)=0$. The ideal field therefore grows as $s^{-0.14}$ for air and as $s^{-0.25}$ for an oxide of relative permittivity 3.9. In a two-dimensional calculation with the depletion edge held at $R$, the top of the stripe and the neutral surface held at their own potentials and an unbounded dielectric above, the field at the surface on the semiconductor side, 0.05 µm from the junction, was about 4 % (air) and 15 % (oxide) above (8). The peak of 1.83 MV/cm thus belongs to the idealized surface without normal field.

**Thermal tail.** Carriers blur the depletion edge over a few Debye lengths. One Debye length is 37 nm at 300 K and 46 nm at 450 K. At a planar edge the carrier density rises from 10 % to 90 % of the doping over about 3.5 Debye lengths, which is roughly 4 % of the depletion depth here.

**Anisotropy.** Using the other principal relative permittivity, 10.3, throughout lowers the peak by 1.7 % at fixed $V$, $N$ and $a$. This does not bound the effect of the actual tensor, which also distorts the field pattern. With 9.7 along the surface and 10.3 normal to it, the field at the surface end of the junction is about 2 % higher than with 9.7 throughout, and the field at the bottom is about 4 % lower.

**Doping gradient.** At the peak field, (7) allows about 5 % per µm. A steeper gradient calls for a search of the interior as well.

Set beside a real device, the doping lies in the range used for 4H-SiC drift layers of roughly the 1 kV class, whereas the breakdown voltage near 400 V found above is far below such ratings. The example has no edge termination, and the curved junction limits it: with the same doping and ionization coefficient, a planar junction in a sufficiently thick layer would break down near 1.6 kV. Real implanted junctions are not half-round, and a sharper edge raises the local field. Besides the outer dielectric, surface charge can change the field strongly where the junction meets the surface. A rough density of $10^{12}\ \mathrm{cm^{-2}}$ gives a normal field of up to 0.19 MV/cm, about 10 % of the peak, and its total over the depleted surface is 23 % of the donor charge. These two ratios do not fix the change of the field near the junction. In a two-dimensional calculation with the depletion edge held at $R$ and no outer dielectric, such a sheet changed the field just below the surface, 0.05 µm from the junction, by about 29 %, upwards for positive and downwards for negative charge. If a uniform sheet of charge runs right up to the junction and meets it at a right angle, the ideal field there has no finite peak: a highly doped stripe acts as an electrode and mirrors the sheet with opposite sign, and at such a step in sheet charge the field grows as the logarithm of the inverse distance. A finite value needs a two-dimensional solution with the actual distribution of charge and doping near the junction.

## Use in a device simulation

1. Divide the depleted volume into regions of constant doping and constant permittivity. Search the boundary of each region, including internal junctions.
2. Evaluate the field as the limit from inside the region. The normal component jumps at a dielectric interface, and averaging across it falsifies the boundary value.
3. Leave out a flat surface only if its normal field is negligible, and a depletion edge only if it faces neutral material.
4. If an interior value exceeds every boundary value by more than the discretization error, look for mobile carriers that carry a current, a doping gradient that violates (7), varying permittivity or a faulty solution. Carriers with constant quasi-Fermi levels and Boltzmann statistics are not a cause: they make the last term of (4) positive.
5. At an ideally sharp corner the computed peak may grow without limit as the mesh is refined. Give the corner its physical radius before quoting a peak. The end of a junction or contact at a dielectric surface can act as such a corner once the field in the outer dielectric is included, even without surface charge. The field also grows, though only logarithmically, where a uniformly charged surface meets a junction or contact at a right angle; there the actual charge distribution must be resolved.
6. Do not equate the peak field with breakdown. Breakdown depends on the ionization integral along the whole carrier path, for which the interior field is needed.

The numerical output below gives most of the values used here, many with further digits.

## Numbers as computed

```
sphere test, smallest gain / guaranteed gain: 4.65
solver square side: 4.0 um, cell 0.08 um
uniform doping, peak at electrode: 40 of 40 random biases
graded doping, relative slope: 0.10 per um
graded doping, peak at electrode: 0.363 MV/cm
doping pocket, Gaussian width: 0.30 um
doping pocket, interior peak: 0.0269 MV/cm
doping pocket, peak to nearest boundary: 1.56 um
surface patch, peak charge density: 5.0e+12 cm^-2
surface patch, peak at surface: 0.870 MV/cm
donor density N: 1.0e+16 cm^-3
relative permittivity: 9.7
stripe radius a: 1.00 um
total junction drop V: 200 V
g = qN/eps: 18.655 V/um^2
depletion radius R: 4.545 um
depletion depth R - a: 3.545 um
peak field at junction: 183.3 V/um = 1.833 MV/cm
planar junction, depletion depth: 4.631 um
planar junction, peak field: 0.864 MV/cm
curved / planar peak field: 2.12
mid-depth radius: 2.772 um
mid-depth distance to boundary: 1.772 um
mid-depth field: 0.4363 MV/cm
guaranteed boundary field from mid-depth: 0.4666 MV/cm
mid-depth Laplacian of |E|^2: 2861 V^2/um^4
its lower bound g^2: 348 V^2/um^4
allowed relative doping slope at peak field: 5.09 % per um
hole ionization prefactor (rough): 3.0e+08 cm^-1
hole ionization field constant (rough): 2.5e+07 V/cm
ionization integral at V: 2.34e-03
drop where integral reaches one: 405 V
peak field at that drop: 3.07 MV/cm
gap (rough): 3.2 eV, tunnelling mass (rough): 0.2 m_e
tunnelling exponent at peak field: 56
p+ acceptor density: 1.0e+19 cm^-3
p+ depletion width: 9.83 nm, its drop: 0.901 V
Debye length at 300 K: 37.2 nm, at 450 K: 45.6 nm
other principal relative permittivity: 10.3
peak field change if it held throughout: -1.66 %
surface charge density (rough): 1.0e+12 cm^-2
its normal field, all into semiconductor: 0.187 MV/cm
surface charge / donor charge: 23.0 %
```
